# Marcus–Hush–Chidsey electrode rate and its saturation at large driving force

A calculation of an electrode reaction far from its formal potential has to choose a rate law. One choice is to take the exponential dependence on overpotential that holds near the formal potential and extrapolate it. Another is to integrate the electron-transfer rate over the levels of the metal. In the example worked below, at a driving force equal to the reorganization energy, the extrapolated law gives 414 times the largest rate that the integral can reach, while the integral gives half of that largest rate. The two choices differ there by a factor of about 830.

Consider the reduction O + e⁻ → R of a molecule held at a fixed distance from a metal. The molecule accepts the electron in one spin orbital. Atomic units with \(\hbar=1\) are used, \(k\) in the product \(kT\) is Boltzmann's constant, and \(x\) is the energy of a metal level measured from the Fermi level. The occupation of that level is

\[
f(x)=\frac{1}{1+e^{x/kT}} .
\]

The overpotential \(\eta\) is counted from the formal potential, at which reduction by an electron from the Fermi level has zero reaction free energy. A negative \(\eta\) raises the energy of the metal's electrons relative to the molecule. With \(e>0\), the driving force for reduction is therefore \(w=-e\eta\), provided that the whole change of potential falls between metal and molecule.

Let one harmonic coordinate \(q\) describe the nuclei of the molecule and its solvent, scaled so that the force constant is one. The two forms have equal force constants and displaced minima. With the electron initially at the Fermi level, their energies are

\[
U_O=\tfrac12 q^2,\qquad U_R=\tfrac12(q-q_0)^2-w,\qquad \lambda=\tfrac12 q_0^2 .
\]

The reorganization energy \(\lambda\) is the cost of distorting R from its own minimum to that of O. Equal force constants give the two forms equal vibrational entropies, so the reaction free energy is \(-w\).

If the electron comes from level \(x\) instead, the initial energy is \(U_O+x\). Transfer at fixed \(q\) conserves energy when \(x=a(q)\), where

\[
a(q)=U_R-U_O=\tfrac12q_0^2-q_0q-w=\lambda-w-q_0q .
\]

For classical nuclei in thermal equilibrium on the O parabola, \(q\) is Gaussian with mean zero and variance \(kT\). Hence \(a\) is Gaussian with mean \(\lambda-w\) and variance \(\sigma^2=q_0^2kT=2\lambda kT\). Its probability density at energy \(x\) is

\[
G_w(x)=\frac{1}{\sqrt{4\pi\lambda kT}}\exp\!\left[-\frac{(x+w-\lambda)^2}{4\lambda kT}\right].
\]

Now take a single filled level \(x\), coupled to the molecular orbital by a real matrix element \(V\) that does not depend on \(q\). Let \(H_i\) and \(H_f\) be the nuclear Hamiltonians before and after transfer, with potentials \(U_O+x\) and \(U_R\). To first order in \(V\), the amplitude of the final state, starting from a nuclear state \(|\chi\rangle\), is

\[
|c_f(t)\rangle=-iV\int_0^t dt_1\,e^{iH_ft_1}e^{-iH_it_1}|\chi\rangle .
\]

Its squared norm contains two time integrals, one over \(t_1\) and one over the time \(t_2\) in the conjugate amplitude. Because the thermal density operator commutes with \(H_i\), the integrand depends on the difference \(\tau=t_2-t_1\) alone, and a given \(\tau\) occurs over a length \(t-|\tau|\) of the square:

\[
p(t)=V^2\int_{-t}^{t}d\tau\,(t-|\tau|)\,C(\tau),\qquad
C(\tau)=\left\langle e^{iH_i\tau}e^{-iH_f\tau}\right\rangle .
\]

Once \(t\) is much longer than the time in which \(C\) decays, but still short enough that \(p\ll1\), the probability grows linearly, with rate \(V^2\int C\,d\tau\). This decay time is the memory time. For a single undamped mode \(C\) revives after each vibrational period, so \(t\) must also be shorter than a period and the integral covers only the first decay. In a solvent, many modes of different frequencies suppress the revival. If the nuclei hardly move during the memory time, the kinetic energies cancel between the two exponentials and

\[
C(\tau)\simeq\left\langle e^{-i(a-x)\tau}\right\rangle=e^{-i(\lambda-w-x)\tau-\sigma^2\tau^2/2}.
\]

Since \(\int d\tau\,e^{-i(a-x)\tau}=2\pi\delta(a-x)\), the rate from this level is

\[
k(x)=2\pi V^2\langle\delta(a-x)\rangle=2\pi V^2G_w(x),
\]

which is the Marcus rate for a reaction free energy \(-w-x\).

The condition of slow nuclei needs care in the wing of the Gaussian. The exponent of \(C\) is stationary at \(\tau=-i(\lambda-w-x)/\sigma^2\), whose magnitude is \(1/(2kT)\) for \(x=w=0\). A nuclear frequency \(\omega\) is slow on that scale if \(\omega\ll kT\), and the exponent of the rate is then nearly classical: at \(x=w=0\) the motion of the nuclei reduces its magnitude by a fraction close to \((\omega/kT)^2/48\). For the rate itself to be classical in the activated region, this fraction times the exponent, which is \(\lambda/4kT\) at \(x=w=0\), must also be much less than one.

The metal has \(\rho\,dx\) levels in \(dx\), counted for the one spin that the orbital accepts, and their spacing \(1/\rho\) is much smaller than \(kT\). After transfer, the metal has a hole in the level that supplied the electron. Holes in different levels are orthogonal final states, so to second order in \(V\) their probabilities add without interference. Each level contributes in proportion to its occupation, and

\[
k_{\rm red}(w)=\int_{-\infty}^{\infty}dx\,\rho\,f(x)\,k(x).
\]

If \(\rho V^2\) is constant over the levels that matter, it comes out of the integral:

\[
k_{\rm red}(w)=\Gamma P(w),\qquad \Gamma=2\pi\rho V^2,\qquad
P(w)=\int_{-\infty}^{\infty}dx\,f(x)\,G_w(x).
\]

This is the Marcus–Hush–Chidsey rate. Since \(G_w\) is the distribution of \(a(q)\), it can also be written \(P=\langle f(a(q))\rangle_O\). For each nuclear configuration the orbital looks into the metal at the energy \(a(q)\), and it is filled at the rate \(\Gamma\) times the chance that an electron is there. No driving force can raise that chance above one.

The treatment requires \(\Gamma\ll kT\), so that the lifetime broadening of the orbital does not blur the Fermi function. It also requires \(\Gamma\) to be small compared with the rate of nuclear relaxation, so that the molecules still in form O keep their thermal distribution. Deep in the plateau found below this second condition is not needed, because all nuclear configurations then react at the same rate.

The factor \(\Gamma f\) can be examined separately with frozen nuclei. An orbital held at energy \(x\) gains an electron at the rate \(\Gamma f(1-n)\) and loses one at the rate \(\Gamma(1-f)n\), where \(n\) is its occupation. Thus \(\dot n=\Gamma(f-n)\), and an orbital that starts empty has \(n=f(x)(1-e^{-\Gamma t})\). With frozen nuclei nothing sweeps the orbital across the levels, so this law needs a level spacing no larger than about \(\Gamma\), a much stricter demand than \(1/\rho\ll kT\); the discretized metal used next has a spacing equal to \(\Gamma\). Exact one-electron dynamics with a discretized metal, at \(\Gamma=0.02\,kT\) and \(t=1/\Gamma\), gives 0.620 against a predicted 0.621 for an orbital \(4kT\) below the Fermi level, and 0.171 against 0.170 for one \(kT\) above it. The formula fails for an orbital so far above the Fermi level that \(f(x)\) is no longer large compared with \(\Gamma/x\), the order of the occupation that comes from the tail of the broadened orbital. In the example below \(\Gamma/\lambda\) is about \(10^{-9}\), which is negligible beside \(P(0)\); values of \(P\) or \(1-P\) that fall to this order lie below the accuracy of the second-order treatment.

The reverse reaction fixes the thermodynamics. For thermal R, write \(q=q_0+u\), with \(u\) of mean zero and variance \(kT\). Then \(a=\lambda-w-q_0^2-q_0u=-\lambda-w-q_0u\), because \(q_0^2=2\lambda\). The electron must enter an empty level at \(x=a\), so

\[
k_{\rm ox}(w)=\Gamma\int_{-\infty}^{\infty}dx\,\frac{1-f(x)}{\sqrt{4\pi\lambda kT}}
\exp\!\left[-\frac{(x+w+\lambda)^2}{4\lambda kT}\right].
\]

The squares in the two Gaussians differ by \((x+w+\lambda)^2-(x+w-\lambda)^2=4\lambda(x+w)\), so the Gaussian for oxidation is \(e^{-(x+w)/kT}\) times that for reduction. The occupations obey \((1-f)/f=e^{x/kT}\). In the product \(x\) cancels, and the two integrands have the same ratio at every level:

\[
k_{\rm ox}(w)=e^{-w/kT}k_{\rm red}(w).
\]

This is detailed balance. Substituting \(x=-y\) in the oxidation integral and using \(1-f(-y)=f(y)\) turns the square into \((y-w-\lambda)^2\), which is the one in \(G_{-w}(y)\). Therefore \(k_{\rm ox}(w)=k_{\rm red}(-w)\), and together

\[
P(-w)=e^{-w/kT}P(w).
\]

Saturation follows from the same symmetry. Because \(G_w\) is normalized,

\[
1-P(w)=\int_{-\infty}^{\infty}dx\,[1-f(x)]\,G_w(x).
\]

With \(x=-y\), the occupation factor becomes \(f(y)\) and the square becomes \((-y+w-\lambda)^2=(y+[2\lambda-w]-\lambda)^2\). The integral is thus \(P\) at the driving force \(2\lambda-w\):

\[
1-P(w)=P(2\lambda-w).
\]

At \(w=\lambda\) this gives \(P(\lambda)=\tfrac12\). Applying the detailed-balance relation with \(w-2\lambda\) in place of \(w\) gives

\[
1-P(w)=e^{-(w-2\lambda)/kT}\,P(w-2\lambda).
\]

Since \(0<P<1\) for any finite argument,

\[
0<1-P(w)<e^{-(w-2\lambda)/kT}\longrightarrow0\qquad(w\to\infty),
\]

and \(k_{\rm red}\to\Gamma\). The bound says something useful for \(w>2\lambda\). The plateau value contains neither \(\lambda\) nor the temperature, as long as \(\rho V^2\) does not depend on them.

The rise to the plateau is monotonic. The Gaussian depends on \(x\) and \(w\) through their sum, so \(\partial G_w/\partial w=\partial G_w/\partial x\). Integration by parts, with vanishing boundary terms and \(f'=-f(1-f)/kT\), gives

\[
\frac{dP}{dw}=\int dx\,f\,\frac{\partial G_w}{\partial x}
=-\int dx\,f'G_w=\frac{1}{kT}\int dx\,f(1-f)\,G_w>0 .
\]

The transfer coefficient, which is the logarithmic slope in units of \(1/kT\), is

\[
\alpha(w)=kT\,\frac{d\ln P}{dw}=\frac{\int dx\,f(1-f)\,G_w}{\int dx\,f\,G_w}.
\]

It is the mean of \(1-f\) over the levels from which electrons are transferred. It is appreciable when they come from near the Fermi level and small when they come from deep, full levels. To find its value at zero driving force, differentiate \(\ln P(-w)=-w/kT+\ln P(w)\) and set \(w=0\). With \(L=\ln P\) this reads \(-L'(0)=-1/kT+L'(0)\), so \(L'(0)=1/(2kT)\) and \(\alpha(0)=\tfrac12\). The exponential law with half slope is the tangent to \(\ln P\) at this point.

The size of the rate at \(w=0\) can be estimated when \(\lambda\gg kT\). Expanding the square gives \((x-\lambda)^2/(4\lambda kT)=x^2/(4\lambda kT)-x/(2kT)+\lambda/(4kT)\), and \(f(x)e^{x/2kT}=1/[2\cosh(x/2kT)]\). Hence

\[
P(0)=\frac{e^{-\lambda/4kT}}{\sqrt{4\pi\lambda kT}}\int_{-\infty}^{\infty}dx\,
\frac{e^{-x^2/4\lambda kT}}{2\cosh(x/2kT)} .
\]

The hyperbolic cosine confines \(x\) to a few \(kT\), where the remaining Gaussian is close to one. The integral is then \(kT\int du/\cosh u=\pi kT\), and to leading order in \(kT/\lambda\)

\[
P(0)\simeq\sqrt{\frac{\pi kT}{4\lambda}}\;e^{-\lambda/4kT}.
\]

The barrier in the exponent is \(\lambda/4\), as for transfer from the Fermi level alone. The slope of an Arrhenius plot differs from it by an amount of order \(kT\), because the prefactor also depends on temperature. The prefactor is the product of the effective energy range \(\pi kT\) of the levels that take part and the normalization \(1/\sqrt{4\pi\lambda kT}\) of the Gaussian.

For numbers, take the round model parameters \(T=298.15\) K, \(\lambda=0.030\) hartree (0.816 eV), \(V=10^{-6}\) hartree and \(\rho=5\) per hartree. Here \(\rho\) is counted per metal atom and \(V\) is scaled to match: a metal of \(N\) atoms has \(5N\) levels per hartree, each coupled by \(10^{-6}/\sqrt N\) hartree. The product \(\rho V^2\) is the same for every \(N\), and the levels are dense on the scale of \(kT\) once \(N\) is well above 200. Then \(kT=9.44\times10^{-4}\) hartree and \(\lambda/kT=31.8\). The plateau rate is

\[
\Gamma=2\pi\times5\times(10^{-6})^2=3.14\times10^{-11}\ \text{a.u.}=1.30\times10^{6}\ \text{s}^{-1}.
\]

The ratio \(\Gamma/kT=3.3\times10^{-8}\) satisfies the first weak-coupling condition. The second asks the nuclei to relax in much less than \(1/\Gamma=7.7\times10^{-7}\) s, which is an assumption of the model.

At \(w=0\) the integral gives \(P=5.21\times10^{-5}\), and the rate is \(5.21\times10^{-5}\times1.30\times10^6\approx68\) s⁻¹. The leading estimate is \(\sqrt{\pi/(4\times31.8)}\times3.55\times10^{-4}=5.6\times10^{-5}\), about 7% above the integral. It lies above because the neglected Gaussian is at most one.

Extrapolating with half slope to \(w=\lambda\) multiplies \(P(0)\) by \(e^{\lambda/2kT}=e^{15.9}\), which gives \(414\,\Gamma\). The integral gives \(0.5\,\Gamma\), or \(6.5\times10^5\) s⁻¹, at an overpotential of \(-0.816\) V. The slope has been falling all the way: \(\alpha\) is 0.50, 0.35, 0.22 and 0.10 at \(w=0\), 0.01, 0.02 and 0.03 hartree.

Beyond \(w=\lambda\) the metal behaves differently from a single donor level. The Marcus factor for the Fermi level, \(\exp[-(\lambda-w)^2/(4\lambda kT)]\), reaches one at \(w=0.03\) hartree and has fallen back to \(3.55\times10^{-4}\) at 0.06 hartree, its value at \(w=0\). This is the inverted region. The full rate does not follow it down, because levels near \(x=\lambda-w\) are filled and need no activation. When the Gaussian lies well below the Fermi level, \(f\) is nearly one across it, and the mean energy of the transferred electrons tends to the centre \(\lambda-w\). The computed means are \(-0.030\) hartree at \(w=0.06\) hartree and \(-0.050\) hartree at \(w=0.08\) hartree, as this predicts. An increase in driving force then moves the source of the electrons deeper into the metal and leaves their rate unchanged.

The shortfall from the plateau is 2.6% of \(\Gamma\) at \(w=0.045\) hartree and \(5.2\times10^{-5}\) of \(\Gamma\) at 0.06 hartree. The latter equals \(P(0)\), as the reflection relation requires for \(w=2\lambda\). At 0.08 hartree the bound is \(e^{-0.02/kT}=6.3\times10^{-10}\). Multiplied by \(P(0.02)=0.0975\), it gives the shortfall of the integral, \(6.2\times10^{-11}\). This is already smaller than the tail of the broadened orbital, \(\Gamma/(2\pi|\lambda-w|)\approx1\times10^{-10}\), which the second-order rate leaves out, so it illustrates the formula rather than the true deviation from \(\Gamma\).

Saturation does not rest on classical nuclei. For a quantum oscillator of frequency \(\omega\), let \(|m\rangle\) be the vibrational states of O, with thermal weights \(p_m\), and \(|n'\rangle\) those of R. Energy conservation reads \(x+m\omega=n\omega-w\). The integral over metal levels removes the delta function of the golden rule and leaves

\[
k_{\rm red}=\Gamma\sum_{m,n}p_m\,|\langle m|n'\rangle|^2\,f\big((n-m)\omega-w\big).
\]

As \(w\to\infty\), each Fermi factor tends to one. Completeness gives \(\sum_n|\langle m|n'\rangle|^2=1\), the weights \(p_m\) also sum to one, and the limit is again \(\Gamma\). With \(\omega=kT/4\), this sum exceeds the classical rate by 1.2% at \(w=0\) and by 0.05% at \(w=\lambda\), so for this mode the classical treatment is adequate in the activated region as well. The mode is soft, about 52 cm⁻¹. If the same \(\lambda\) is carried by a mode with \(\omega=kT\), the fraction \((\omega/kT)^2/48\) times \(\lambda/4kT\) is already 0.17 and the rate at \(w=0\) lies about 20% above the classical one; for intramolecular vibrations of several \(kT\) the classical rate in the activated region is too low by a large factor.

What saturation does need is a supply of filled, equally coupled levels down to the depth \(w-\lambda\) and a few \(\sigma\) beyond. Suppose that the nuclei are classical and that the band ends at \(x=-B\). If the levels near the bottom are full and the Gaussian lies well below the Fermi level, \(f\) may be set to one. With \(u=(x+w-\lambda)/\sqrt{4\lambda kT}\),

\[
P_B(w)\simeq\frac{1}{\sqrt\pi}\int_{(w-\lambda-B)/\sqrt{4\lambda kT}}^{\infty}du\,e^{-u^2}
=\tfrac12\,{\rm erfc}\!\left[\frac{w-\lambda-B}{\sqrt{4\lambda kT}}\right].
\]

For \(B=0.10\) hartree the plateau is intact at \(w=0.08\) hartree. The rate has dropped to half of \(\Gamma\) at \(w=\lambda+B=0.13\) hartree and to 2.3% of it at 0.145 hartree. These last two driving forces correspond to overpotentials of 3.5 and 3.9 V in magnitude and serve to illustrate the formula; in an experiment the solvent or the electrolyte may be reduced first. Vibrations with \(\omega\) above \(kT\) make the edge broader, because the standard deviation of the level energies is then \(\sqrt{\lambda\omega\coth(\omega/2kT)}\) instead of \(\sigma\). With a finite band the limit of infinite driving force is therefore zero, and the saturation is a plateau between roughly \(w=\lambda\) and \(w=\lambda+B\), with edges rounded over a few \(\sigma\). If \(\rho V^2\) instead varies slowly over the width \(\sigma\), it can be taken out of the integral at the centre of the Gaussian. The rate at large \(w\) is then \(2\pi\rho V^2\) evaluated at \(x=\lambda-w\), and the plateau acquires a slope that reflects the metal's levels and their coupling.

The quantity that levels is the rate constant of a molecule in form O. The current is proportional to this constant times the amount of O that remains, so for a fixed layer of molecules that are not reoxidized it decays as O is used up. For dissolved molecules the current is also limited by their supply to the surface, and a levelling current is no evidence for the saturation derived above until that limit has been excluded. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
temperature: 298.15 K
thermal energy kT: 9.4418e-04 hartree
reorganization energy lam: 0.030 hartree = 0.816 eV
coupling V: 1.0e-06 hartree
density of levels rho: 5.0 per hartree
Gaussian width sqrt(2 lam kT): 7.527e-03 hartree
lam/kT: 31.77 (no unit)
lam/(4 kT): 7.94 (no unit)
plateau rate Gamma: 3.142e-11 a.u. = 1.299e+06 1/s
Gamma/kT: 3.33e-08 (no unit)
plateau waiting time 1/Gamma: 7.70e-07 s
table: w (hartree), P, rate (1/s), Fermi-level factor, alpha, mean x (hartree)
  0.000  5.2134e-05  6.771e+01  3.55e-04  0.5000  +0.00000
  0.010  4.8009e-03  6.235e+03  2.93e-02  0.3546  -0.00127
  0.020  9.7540e-02  1.267e+05  4.14e-01  0.2161  -0.00296
  0.030  5.0000e-01  6.494e+05  1.00e+00  0.0976  -0.00586
  0.045  9.7400e-01  1.265e+06  1.37e-01  0.0076  -0.01545
  0.060  9.9995e-01  1.299e+06  3.55e-04  0.0000  -0.03000
  0.080  1.0000e+00  1.299e+06  2.61e-10  0.0000  -0.05000
deficit 1-P at w = 0.045 hartree: 2.600e-02 (no unit)
deficit 1-P at w = 0.060 hartree: 5.213e-05 (no unit)
deficit 1-P at w = 0.080 hartree: 6.164e-11 (no unit)
bound on 1-P at w = 0.080 hartree: 6.319e-10 (no unit)
overpotential at half plateau: -0.816 V
half-slope exponential law at w = lam, over Gamma: 413.7 (no unit)
band bottom depth B: 0.10 hartree
finite band, P at w = 0.080 hartree: 1.0000 (no unit)
finite band, P at w = 0.130 hartree: 0.5000 (no unit)
finite band, P at w = 0.145 hartree: 0.0231 (no unit)
quantum mode omega/kT: 0.25 (no unit)
quantum P over classical P at w = 0.00 hartree: 1.0116 (no unit)
quantum P over classical P at w = 0.01 hartree: 1.0096 (no unit)
quantum P over classical P at w = 0.03 hartree: 1.0005 (no unit)
two-state dynamics over Marcus rate, x = 0.020 hartree: 0.9998 (no unit)
two-state dynamics over Marcus rate, x = 0.045 hartree: 1.0006 (no unit)
discretized metal: Gamma/kT = 0.02, time = 1.0/Gamma
orbital at -4.0 kT: occupation 0.6195, predicted 0.6208 (no unit)
orbital at +1.0 kT: occupation 0.1712, predicted 0.1700 (no unit)
```
